# The s-Band Effective Mass in an Alternating Metal–Oxygen Chain: a numerical check

```python
"""
Result under test: in a chain of alternating metal s and oxygen p orbitals,
the conduction-band edge mass is
    m* = hbar^2 * gap / (2 * a^2 * t^2).
gap : s energy minus p energy (eV), with the p energy as zero
t   : magnitude of the nearest-neighbour s-p hopping (eV)
a   : length of one cell, metal to next metal (m)
The p orbital is odd, so its hoppings to the two neighbours have opposite
signs. Reference values come from diagonalizing a real-space ring of cells.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh

HBAR, EV, M_E = const.hbar, const.e, const.m_e
CELLS = 400
A = 0.4e-9
GAP, HOP = 3.0, 1.5


def ring_matrix(s_energy, hop, cells=CELLS, left_sign=-1, direct=0.0):
    """Even indices: s orbitals; odd indices: p orbitals to their right."""
    h = np.zeros((2 * cells, 2 * cells))
    for j in range(cells):
        s, p, s_next = 2 * j, 2 * j + 1, (2 * j + 2) % (2 * cells)
        h[s, s] = s_energy
        h[s, p] = h[p, s] = left_sign * hop
        h[s_next, p] = h[p, s_next] = hop
        h[s, s_next] = h[s_next, s] = -direct
    return h


def edge_fit(levels):
    """Curvature (eV) and relative quartic coefficient at the upper-band edge.

    The first two excited pairs of the ring have phase advance x and 2x per
    cell; combining them removes the leading correction to the curvature.
    """
    x = 2 * np.pi / CELLS
    edge = levels[CELLS]
    c1 = (levels[CELLS + 1] - edge) / x**2
    c2 = (levels[CELLS + 3] - edge) / (2 * x)**2
    curvature = (4 * c1 - c2) / 3
    quartic = (c1 - c2) / (3 * x**2 * curvature)
    return curvature, quartic


def ring_mass(levels):
    return HBAR**2 / (2 * edge_fit(levels)[0] * EV * A**2)


def formula_mass(gap, hop):
    return HBAR**2 * gap * EV / (2 * A**2 * (hop * EV)**2)


def close(x, y, rel):
    return abs(x - y) <= rel * abs(y)


# Opposite signs of the two hoppings, by quadrature with model orbitals
# in a potential that is mirror symmetric about the oxygen site (length a = 1).
grid = np.linspace(-5, 5, 20001)
dx = grid[1] - grid[0]
potential = -20 - 3 * np.cos(2 * np.pi * grid)
p_orb = grid * np.exp(-8 * grid**2)


def matrix_element(centre):
    s_orb = np.exp(-6 * (grid - centre)**2)
    kinetic = 0.5 * np.gradient(s_orb, dx) * np.gradient(p_orb, dx)
    return np.sum(kinetic + potential * s_orb * p_orb) * dx


right, left = matrix_element(0.5), matrix_element(-0.5)
assert abs(right) > 0.01 and close(left, -right, 1e-8)

# Mass and its scaling for weak and strong coupling.
gaps, hops = [1.0, 3.0, 6.0], [0.5, 1.5, 3.0]
masses = np.array([[ring_mass(eigh(ring_matrix(g, h), eigvals_only=True))
                    for h in hops] for g in gaps])
for i, g in enumerate(gaps):
    for j, h in enumerate(hops):
        assert close(masses[i, j], formula_mass(g, h), 2e-4)
gap_power = np.polyfit(np.log(gaps), np.log(masses[:, 1]), 1)[0]
hop_power = np.polyfit(np.log(hops), np.log(masses[1, :]), 1)[0]
assert abs(gap_power - 1) < 1e-3 and abs(hop_power + 2) < 1e-3

# Full spectrum, edge position, gap and orbital character.
levels, vectors = eigh(ring_matrix(GAP, HOP))
phase = 2 * np.pi * np.arange(CELLS) / CELLS
root = np.sqrt(GAP**2 / 4 + 4 * HOP**2 * np.sin(phase / 2)**2)
bands = np.sort(np.concatenate([GAP / 2 - root, GAP / 2 + root]))
assert np.allclose(levels, bands, atol=1e-10)
band_gap = levels[CELLS] - levels[CELLS - 1]
assert close(band_gap, GAP, 1e-10)


def neighbour_phase(vecs):
    s_part = vecs[0::2, CELLS]
    return np.dot(s_part, np.roll(s_part, -1)) / np.dot(s_part, s_part)


assert abs(neighbour_phase(vectors) - 1) < 1e-6
edge_p_weight = np.sum(vectors[1::2, CELLS]**2)
assert edge_p_weight < 1e-10
mass = ring_mass(levels)
hole_mass = ring_mass(-levels[::-1])
assert close(hole_mass, formula_mass(GAP, HOP), 2e-4)

# Departure from the parabola and oxygen weight away from the edge.
quartic = edge_fit(levels)[1]
quartic_formula = 1 / 12 + HOP**2 / GAP**2
assert close(quartic, quartic_formula, 3e-3)
step = CELLS // 20
x_k = 2 * np.pi * step / CELLS
index_k = CELLS + 2 * step - 1
energy_k = levels[index_k] - levels[CELLS]
k_value = x_k / A
parabola_k = HBAR**2 * k_value**2 / (2 * formula_mass(GAP, HOP)) / EV
corrected_k = parabola_k * (1 - quartic_formula * x_k**2)
assert abs(corrected_k - energy_k) < 0.2 * abs(parabola_k - energy_k)
p_weight_k = np.sum(vectors[1::2, index_k]**2)
assert close(p_weight_k, energy_k / (GAP + 2 * energy_k), 1e-8)

# Elimination of the oxygen orbitals at the s energy.
small = ring_matrix(GAP, HOP, cells=8)
s_to_p = small[0::2, 1::2]
reduced = small[0::2, 0::2] + s_to_p @ s_to_p.T / GAP
effective_hop = reduced[0, 1]
site_shift = reduced[0, 0] - GAP
assert close(effective_hop, -HOP**2 / GAP, 1e-12)
assert close(site_shift, 2 * HOP**2 / GAP, 1e-12)
assert abs(reduced[0, 2]) < 1e-12
width = levels[-1] - levels[CELLS]
reduced_levels = np.linalg.eigvalsh(reduced)
reduced_width = reduced_levels[-1] - reduced_levels[0]
assert close(reduced_width, 4 * HOP**2 / GAP, 1e-10)
weak_hop = 0.03 * GAP
weak = eigh(ring_matrix(GAP, weak_hop), eigvals_only=True)
assert close(weak[-1] - weak[CELLS], 4 * weak_hop**2 / GAP, 0.01)

# Equal signs, without direct metal-metal hopping: the minimum moves to the
# zone boundary, the mass stays.
even_levels, even_vectors = eigh(ring_matrix(GAP, HOP, left_sign=1))
assert abs(neighbour_phase(even_vectors) + 1) < 1e-6
assert close(ring_mass(even_levels), formula_mass(GAP, HOP), 2e-4)

# Direct metal-metal hopping adds to the inverse mass.
DIRECT = 0.2
direct_levels = eigh(ring_matrix(GAP, HOP, direct=DIRECT), eigvals_only=True)
direct_gap = direct_levels[CELLS] - direct_levels[CELLS - 1]
assert close(direct_gap, GAP - 2 * DIRECT, 1e-10)
direct_mass = ring_mass(direct_levels)
inverse = 2 * A**2 * (HOP**2 / (GAP - 2 * DIRECT) + DIRECT) * EV / HBAR**2
assert close(direct_mass, 1 / inverse, 2e-4)
gap_only_mass = formula_mass(direct_gap, HOP)
assert direct_mass < 0.95 * gap_only_mass

# In the conduction-edge mass, neighbour overlap replaces the hopping by
# hop - s_energy * overlap.
OVERLAP = -0.1
metric = ring_matrix(0.0, OVERLAP) + np.eye(2 * CELLS)
overlap_levels = eigh(ring_matrix(GAP, HOP), metric, eigvals_only=True)
overlap_mass = ring_mass(overlap_levels)
overlap_hop = HOP - GAP * OVERLAP
assert close(overlap_mass, formula_mass(GAP, overlap_hop), 2e-4)
# A shift of the energy zero changes the hopping but not the mass.
SHIFT = -8.0
shifted = ring_matrix(GAP, HOP) + SHIFT * metric
shifted_levels = eigh(shifted, metric, eigvals_only=True)
assert close(ring_mass(shifted_levels), overlap_mass, 1e-5)

main = formula_mass(GAP, HOP)
print(f"s-p energy difference: {GAP:.2f} eV")
print(f"s-p hopping: {HOP:.2f} eV")
print(f"cell length: {A * 1e9:.2f} nm")
print(f"number of cells in the ring: {CELLS}")
print(f"band gap from the ring: {band_gap:.4f} eV")
print(f"edge mass from the formula: {main:.4e} kg")
print(f"edge mass from the formula: {main / M_E:.4f} electron masses")
print(f"edge mass from the ring: {mass / M_E:.4f} electron masses")
print(f"hole mass from the ring: {hole_mass / M_E:.4f} electron masses")
print(f"mass, gap doubled: {masses[2, 1] / M_E:.4f} electron masses")
print(f"mass, hopping doubled: {masses[1, 2] / M_E:.4f} electron masses")
print(f"fitted power of the gap: {gap_power:.4f}")
print(f"fitted power of the hopping: {hop_power:.4f}")
print(f"wave number 0.1 pi/a: {k_value * 1e-9:.4f} 1/nm")
print(f"energy above edge there, ring: {energy_k:.5f} eV")
print(f"energy above edge there, parabola: {parabola_k:.5f} eV")
print(f"energy there, with quartic term: {corrected_k:.5f} eV")
print(f"quartic coefficient, formula: {quartic_formula:.4f}")
print(f"quartic coefficient, ring: {quartic:.4f}")
print(f"oxygen weight there: {100 * p_weight_k:.2f} percent")
print(f"effective metal-metal hopping: {effective_hop:.4f} eV")
print(f"effective site shift: {site_shift:.4f} eV")
print(f"conduction-band width, ring: {width:.4f} eV")
print(f"conduction-band width, oxygen eliminated: {reduced_width:.4f} eV")
print(f"direct metal-metal hopping, magnitude: {DIRECT:.2f} eV")
print(f"band gap with direct hopping: {direct_gap:.4f} eV")
print(f"mass with direct hopping: {direct_mass / M_E:.4f} electron masses")
print(f"simple formula at that gap: {gap_only_mass / M_E:.4f} electron masses")
print(f"neighbour overlap: {OVERLAP:.2f}")
print(f"hopping corrected for overlap: {overlap_hop:.4f} eV")
print(f"mass with overlap: {overlap_mass / M_E:.4f} electron masses")
print("all assertions hold")
```

It prints:

```
s-p energy difference: 3.00 eV
s-p hopping: 1.50 eV
cell length: 0.40 nm
number of cells in the ring: 400
band gap from the ring: 3.0000 eV
edge mass from the formula: 2.8922e-31 kg
edge mass from the formula: 0.3175 electron masses
edge mass from the ring: 0.3175 electron masses
hole mass from the ring: 0.3175 electron masses
mass, gap doubled: 0.6350 electron masses
mass, hopping doubled: 0.0794 electron masses
fitted power of the gap: 1.0000
fitted power of the hopping: -2.0000
wave number 0.1 pi/a: 0.7854 1/nm
energy above edge there, ring: 0.07170 eV
energy above edge there, parabola: 0.07402 eV
energy there, with quartic term: 0.07159 eV
quartic coefficient, formula: 0.3333
quartic coefficient, ring: 0.3331
oxygen weight there: 2.28 percent
effective metal-metal hopping: -0.7500 eV
effective site shift: 1.5000 eV
conduction-band width, ring: 1.8541 eV
conduction-band width, oxygen eliminated: 3.0000 eV
direct metal-metal hopping, magnitude: 0.20 eV
band gap with direct hopping: 2.6000 eV
mass with direct hopping: 0.2235 electron masses
simple formula at that gap: 0.2752 electron masses
neighbour overlap: -0.10
hopping corrected for overlap: 1.8000 eV
mass with overlap: 0.2205 electron masses
all assertions hold
```
